# How two evanescent waves carry a current through a barrier: verification in Python

```python
"""Flux inside a tunnelling barrier.

Result under test: for psi = A exp(-kappa x) + B exp(kappa x) the particle
flux is (2 hbar kappa/m) Im(conj(A) B). Each exponential alone carries none.
For an outgoing wave beyond the barrier this is the whole transmitted flux.

Symbols: kappa = decay constant in the barrier, k = wave number in the
semiconductor, K = wave number in the metal, Q = K * (semiconductor mass /
metal mass), d = barrier width, A and B = amplitudes of the decaying and
growing parts, C = wave at the exit, r = reflected amplitude.
The incident amplitude is 1. Lengths in nm, energies in eV, masses in free
electron masses. Energy zero: conduction band edge of the bulk semiconductor.
psi and psi'/mass are continuous at the metal surface.
"""
import numpy as np
from scipy import constants as sc

HB2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m0), eV nm^2
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9        # Gaussian e^2, eV nm
HBAR_M0 = sc.hbar / sc.m_e * 1e9                    # m/s times nm

# Chosen model parameters
energy, height, d = 0.07, 0.25, 2.0   # height is measured from the electron
mass, metal_kinetic = 0.2, 2.0        # the metal mass is 1
k = np.sqrt(mass * energy / HB2)
kappa = np.sqrt(mass * height / HB2)
K = np.sqrt(metal_kinetic / HB2)
Q = K * mass


def flux_by_difference(wave, x, h=1e-4):
    """Im(conj(psi) psi') with a numerical derivative."""
    return np.imag(np.conj(wave(x)) * (wave(x + h) - wave(x - h)) / (2 * h))


def match(exit_slope, width):
    """Solve the four continuity conditions for r, A, B, C."""
    down, up = np.exp(-kappa * width), np.exp(kappa * width)
    matrix = np.array([[1, -1, -1, 0],
                       [-1j * Q, kappa, -kappa, 0],
                       [0, down, up, -1],
                       [0, -kappa * down, kappa * up, -exit_slope]],
                      dtype=complex)
    return np.linalg.solve(matrix, np.array([-1, -1j * Q, 0, 0]))


def integrate_back(potential, energies, m, length, slope=None, steps=1500):
    """Runge-Kutta integration from the exit back to the metal surface."""
    energies = np.atleast_1d(np.asarray(energies, dtype=float))
    if slope is None:
        slope = 1j * np.sqrt(m * energies / HB2)
    f = np.ones(len(energies), dtype=complex)
    g = slope * f
    h = -length / steps
    fs, gs = [f], [g]
    for n in range(steps):
        x = length + n * h
        q0, q1, q2 = [m * (potential(y) - energies) / HB2
                      for y in (x, x + h / 2, x + h)]
        f1, g1 = g, q0 * f
        f2, g2 = g + h / 2 * g1, q1 * (f + h / 2 * f1)
        f3, g3 = g + h / 2 * g2, q1 * (f + h / 2 * f2)
        f4, g4 = g + h * g3, q2 * (f + h * f3)
        f = f + h / 6 * (f1 + 2 * f2 + 2 * f3 + f4)
        g = g + h / 6 * (g1 + 2 * g2 + 2 * g3 + g4)
        fs.append(f)
        gs.append(g)
    return np.linspace(length, 0, steps + 1), np.array(fs), np.array(gs)


def metal_waves(f0, g0, energies, m, kinetic):
    """Incident and reflected amplitudes, and Q, at the metal surface."""
    q = m * np.sqrt((kinetic + np.asarray(energies) - energy) / HB2)
    return (f0 + g0 / (1j * q)) / 2, (f0 - g0 / (1j * q)) / 2, q


def numerical_T(potential, energies, m, length, kinetic=metal_kinetic):
    """Transmission as one minus the reflected fraction."""
    _, f, g = integrate_back(potential, energies, m, length)
    inc, ref, _ = metal_waves(f[-1], g[-1], energies, m, kinetic)
    return 1 - np.abs(ref / inc)**2


def formula_T(q_in, q_out, decay, width):
    """Closed formula for the rectangular barrier."""
    s2 = np.sinh(decay * width)**2
    return 4 * q_in * q_out / ((q_in + q_out)**2 + (decay**2 + q_in**2)
                               * (decay**2 + q_out**2) * s2 / decay**2)


# Flux of one exponential, of two exponentials, and of two travelling waves
a = 1.3 * np.exp(0.4j)
for phase in (0.0, 0.7, np.pi / 2, np.pi, 4.0):
    b = 0.6 * np.exp(1j * (0.4 + phase))
    for x in (0.3, 1.1):
        one = flux_by_difference(lambda y: a * np.exp(-kappa * y), x)
        two = flux_by_difference(lambda y: b * np.exp(kappa * y), x)
        both = flux_by_difference(
            lambda y: a * np.exp(-kappa * y) + b * np.exp(kappa * y), x)
        assert abs(one) < 1e-10 and abs(two) < 1e-10
        assert abs(both - 2 * kappa * 1.3 * 0.6 * np.sin(phase)) < 1e-6
        travelling = flux_by_difference(
            lambda y: a * np.exp(1j * k * y) + b * np.exp(-1j * k * y), x)
        assert abs(travelling - k * (1.3**2 - 0.6**2)) < 1e-6

# Open exit: direct integration against the derived amplitudes and phase
grid, f, g = integrate_back(lambda x: energy + height, energy, mass, d)
inc, ref, _ = metal_waves(f[-1], g[-1], energy, mass, metal_kinetic)
psi, slope_psi = f[:, 0] / inc[0], g[:, 0] / inc[0]
i, j = 500, 1000
A, B = np.linalg.solve(
    np.array([[np.exp(-kappa * grid[n]), np.exp(kappa * grid[n])]
              for n in (i, j)]), psi[[i, j]])
C = psi[0]
assert abs(A / (C / 2 * (1 - 1j * k / kappa) * np.exp(kappa * d)) - 1) < 1e-7
assert abs(B / (C / 2 * (1 + 1j * k / kappa) * np.exp(-kappa * d)) - 1) < 1e-7
relative_phase = np.angle(B / A)
assert abs(relative_phase - 2 * np.arctan(k / kappa)) < 1e-7
T = 1 - abs(ref[0] / inc[0])**2
T_interference = 2 * kappa * np.imag(np.conj(A) * B) / Q
assert abs(T_interference / T - 1) < 1e-7
assert abs(formula_T(Q, k, kappa, d) / T - 1) < 1e-7
r_m, A_m, B_m, C_m = match(1j * k, d)
assert abs(A_m / A - 1) < 1e-7 and abs(B_m / B - 1) < 1e-7
advance = np.angle(psi[0] / psi[-1])
assert abs(advance - np.arctan(k / kappa * np.tanh(kappa * d))) < 1e-7

# Closed exit: band edge 0.05 eV above the electron beyond the barrier
r_c, A_c, B_c, C_c = match(-np.sqrt(mass * 0.05 / HB2), d)
closed_sine = np.imag(np.conj(A_c) * B_c) / abs(A_c * B_c)
assert abs(closed_sine) < 1e-10 and abs(abs(r_c) - 1) < 1e-10
assert abs(B_c) > 1e-4          # both exponentials are present

# Thick barrier: product of the two phase factors and the exponential
phase_metal = 2 * np.arctan(Q / kappa)


def thick_T(width):
    return (4 * np.sin(phase_metal) * np.sin(2 * np.arctan(k / kappa))
            * np.exp(-2 * kappa * width))


T_5nm = 1j * k
T_5nm = k / Q * abs(match(T_5nm, 5.0)[3])**2
assert abs(thick_T(5.0) / T_5nm - 1) < 1e-3

# Depletion barrier of the contact (rough silicon values)
eps, donors, barrier, gap = 11.7, 0.1, 0.6, 1.12   # donors in nm^-3
m_light, m_heavy, lattice = 0.19, 0.92, 0.543
bending = barrier + energy


def depletion_width(n):
    return np.sqrt(eps * bending / (2 * np.pi * E2 * n))


def parabola(width):
    return lambda x: bending * (1 - x / width)**2


W = depletion_width(donors)
turning = W * (1 - np.sqrt(energy / bending))
xs = np.linspace(0, turning, 4001)
mean_height = np.mean((parabola(W)(xs[1:]) + parabola(W)(xs[:-1])) / 2) - energy
assert abs(turning - d) < 0.05 and abs(mean_height - height) < 0.02

# Any shape: two real solutions u, v and their Wronskian give the flux
_, f, g = integrate_back(parabola(W), energy, mass, W)
_, u, du = integrate_back(parabola(W), energy, mass, W, slope=-1.0)
_, v, dv = integrate_back(parabola(W), energy, mass, W, slope=1.0)
pair = np.array([[u[n, 0], v[n, 0]] for n in (i, j)])
cu, cv = np.linalg.solve(pair, f[[i, j], 0])
wronskian = (u * dv - du * v)[:, 0].real
assert np.ptp(wronskian) < 1e-7
inc_p, ref_p, q_p = metal_waves(f[-1], g[-1], energy, mass, metal_kinetic)
metal_flux = q_p * (abs(inc_p[0])**2 - abs(ref_p[0])**2)
assert abs(wronskian[-1] * np.imag(np.conj(cu) * cv) / metal_flux - 1) < 1e-6

# Rough trials of effects that the rectangle leaves out. The parabola assumes
# full depletion up to W. Electrons near its foot lengthen the forbidden stretch
# and bring T down to about the rectangle's value or below, so T_par does not
# give the sign of the shape effect. The doping trials keep the Fermi level
# fixed; the 300 K average is for one channel with the barrier shape fixed.
T_par = numerical_T(parabola(W), energy, mass, W)[0]
metal_bottom = energy - metal_kinetic


def with_image(x):   # leaves a step of about 0.01 eV at the depletion edge
    return max(parabola(W)(x) - E2 / (4 * eps * max(x, 1e-6)), metal_bottom)


T_image = numerical_T(with_image, energy, mass, W)[0]
valley_energy = HB2 * (0.85 * 2 * np.pi / lattice)**2
T_heavy = numerical_T(parabola(W), energy, m_heavy, W,
                      metal_kinetic + valley_energy)[0]
T_half, T_double = [numerical_T(parabola(depletion_width(n)), energy, mass,
                                depletion_width(n))[0]
                    for n in (donors / 2, donors * 2)]
m_gap = mass * (1 - height / gap)     # two-band mass inside the gap
T_two_band = formula_T(K * m_gap, k * m_gap / mass,
                       np.sqrt(m_gap * height / HB2), d)
kT = sc.k * 300 / sc.e
es = np.linspace(1e-5, 0.7, 1401)
Ts = numerical_T(parabola(W), es, mass, W)
weight = 1 / (4 * kT * np.cosh((es - energy) / (2 * kT))**2)
T_300 = np.trapezoid(Ts * weight, es) if hasattr(np, "trapezoid") \
    else np.trapz(Ts * weight, es)
T_inplane = np.mean(Ts[es <= energy])   # uniform spread of normal energy
m_dos = (m_light**2 * m_heavy)**(1 / 3)
fermi = HB2 * (3 * np.pi**2 * donors / 6)**(2 / 3) / m_dos

print(f"Electron above bulk band edge: {energy:.2f} eV")
print(f"Barrier above electron: {height:.2f} eV; width {d:.1f} nm")
print(f"Semiconductor mass: {mass:.2f} m0; metal mass 1 m0")
print(f"Normal kinetic energy in metal: {metal_kinetic:.1f} eV")
print(f"hbar^2/(2 m0): {HB2:.5f} eV nm^2")
print(f"k: {k:.4f} 1/nm; kappa: {kappa:.4f} 1/nm")
print(f"K: {K:.4f} 1/nm; Q: {Q:.4f} 1/nm")
print(f"kappa d: {kappa * d:.4f}; exp(-2 kappa d): {np.exp(-2*kappa*d):.5f}")
print(f"|A|: {abs(A):.5f}; |B|: {abs(B):.6f} (incident = 1)")
print(f"|B|/|A|: {abs(B / A):.5f}; |C|: {abs(C):.5f}")
print(f"Phase of B minus phase of A: {np.degrees(relative_phase):.2f} deg")
print(f"Sine of that phase: {np.sin(relative_phase):.4f}")
print(f"T from reflection: {T:.5f}")
print(f"T from interference term: {T_interference:.5f}")
print(f"T from thick-barrier formula: {thick_T(d):.5f}")
print(f"Metal-side phase 2 theta_M: {np.degrees(phase_metal):.2f} deg")
print(f"Phase advance of psi, entry to exit: {np.degrees(advance):.2f} deg")
print("x nm | decaying size | growing size | density | speed km/s | j/j_in")
for n in (1500, 750, 0):
    x, rho = grid[n], abs(psi[n])**2
    local = np.imag(np.conj(psi[n]) * slope_psi[n])
    print(f"{x:.1f} | {abs(A)*np.exp(-kappa*x):.5f} | "
          f"{abs(B)*np.exp(kappa*x):.5f} | {rho:.5f} | "
          f"{HBAR_M0 / mass * local / rho / 1e3:.2f} | {local / Q:.5f}")
speed = HBAR_M0 * K
print(f"Speed in metal: {speed / 1e3:.1f} km/s")
print(f"Speed hbar k/m in semiconductor: {HBAR_M0*k/mass/1e3:.1f} km/s")
print(f"Incident current, 1 electron per um: {sc.e*speed*1e6*1e9:.1f} nA")
print(f"Transmitted current: {sc.e*speed*1e6*1e9*T:.2f} nA")
print(f"Closed exit: |r| = {abs(r_c):.6f}, |sine| = {abs(closed_sine):.1e}")
print(f"Closed exit: |A| = {abs(A_c):.4f}, |B| = {abs(B_c):.5f}")
print(f"Contact: doping {donors * 1e21:.1e} cm^-3, barrier {barrier:.1f} eV")
print(f"Permittivity {eps}; gap {gap} eV (rough)")
print(f"Depletion width: {W:.3f} nm; forbidden length: {turning:.3f} nm")
print(f"Mean height above electron there: {mean_height:.3f} eV")
print(f"Peak field: {2 * bending / W * 10:.2f} MV/cm")
print(f"Fermi energy from doping, zero temperature: {fermi:.3f} eV")
print(f"Mean donor spacing: {donors**(-1/3):.2f} nm")
print(f"T, depletion parabola: {T_par:.5f}")
print(f"T, parabola with image force: {T_image:.5f}")
print(f"T, parabola, heavy valley mass {m_heavy}: {T_heavy:.3e}")
print(f"In-plane energy for light valleys in metal: {valley_energy:.2f} eV")
print(f"T, rectangle with two-band mass {m_gap:.4f}: {T_two_band:.5f}")
print(f"T, parabola, in-plane motion averaged: {T_inplane:.5f}")
print(f"T, parabola, 300 K average (kT = {kT:.4f} eV): {T_300:.5f}")
print(f"T, parabola, half doping: {T_half:.5f}; double: {T_double:.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
Electron above bulk band edge: 0.07 eV
Barrier above electron: 0.25 eV; width 2.0 nm
Semiconductor mass: 0.20 m0; metal mass 1 m0
Normal kinetic energy in metal: 2.0 eV
hbar^2/(2 m0): 0.03810 eV nm^2
k: 0.6062 1/nm; kappa: 1.1456 1/nm
K: 7.2453 1/nm; Q: 1.4491 1/nm
kappa d: 2.2912; exp(-2 kappa d): 0.01023
|A|: 1.55406; |B|: 0.015900 (incident = 1)
|B|/|A|: 0.01023; |C|: 0.27788
Phase of B minus phase of A: 55.77 deg
Sine of that phase: 0.8268
T from reflection: 0.03230
T from interference term: 0.03230
T from thick-barrier formula: 0.03292
Metal-side phase 2 theta_M: 103.34 deg
Phase advance of psi, entry to exit: 27.40 deg
x nm | decaying size | growing size | density | speed km/s | j/j_in
0.0 | 1.55406 | 0.01590 | 2.44316 | 11.09 | 0.03230
1.0 | 0.49426 | 0.04999 | 0.27459 | 98.67 | 0.03230
2.0 | 0.15719 | 0.15719 | 0.07722 | 350.88 | 0.03230
Speed in metal: 838.8 km/s
Speed hbar k/m in semiconductor: 350.9 km/s
Incident current, 1 electron per um: 134.4 nA
Transmitted current: 4.34 nA
Closed exit: |r| = 1.000000, |sine| = 0.0e+00
Closed exit: |A| = 1.5675, |B| = 0.00613
Contact: doping 1.0e+20 cm^-3, barrier 0.6 eV
Permittivity 11.7; gap 1.12 eV (rough)
Depletion width: 2.944 nm; forbidden length: 1.992 nm
Mean height above electron there: 0.249 eV
Peak field: 4.55 MV/cm
Fermi energy from doping, zero temperature: 0.074 eV
Mean donor spacing: 2.15 nm
T, depletion parabola: 0.04058
T, parabola with image force: 0.09410
T, parabola, heavy valley mass 0.92: 1.708e-04
In-plane energy for light valleys in metal: 3.69 eV
T, rectangle with two-band mass 0.1554: 0.05214
T, parabola, in-plane motion averaged: 0.02261
T, parabola, 300 K average (kT = 0.0259 eV): 0.04410
T, parabola, half doping: 0.00684; double: 0.13647
ALL CHECKS PASSED
```
